\section*{EUV absorption by low-pressure hydrogen along a beam path}

\section*{Problem}

The optics of an EUV lithography scanner stand in a low-pressure background of hydrogen, which helps to keep the mirrors clean. The gas also absorbs some of the light. Take a straight path of length $L=2$~m through molecular hydrogen at pressure $P=5$~Pa and temperature $T=300$~K. The wavelength is 13.5~nm, and the absorption cross section is $\sigma=5\times10^{-24}$~m$^2$ per H$_2$ molecule.

\begin{enumerate}
\item How many molecules are there per cubic metre?
\item How does the light intensity fall along the path?
\item What percentage of the light does the gas absorb?
\item How large is the error if the overlap of molecules along the beam is ignored?
\item Is the given cross section of a reasonable size, and which neglected effects could change the second digit of the answer?
\end{enumerate}

Assume that the gas is ideal and uniform, that its molecules are placed independently of one another, and that the light is too weak to deplete it. Each absorbed photon is lost from the beam. Losses at the mirrors are a separate matter and are not counted.

\section*{Hints}

\begin{enumerate}
\item Pressure is momentum delivered to a wall per unit area and time. Relate it to the number density $n$ and the mean square velocity along one axis.
\item A cross section is the area of an opaque disc that would remove the same amount of light. Consider a slab so thin that its discs hardly overlap, and ask what fraction of its area they cover.
\item Each slab removes a fraction of the light that reaches it, not of the light that entered the gas. This turns the slab result into a differential equation.
\item Write the absorbed fraction as an integral of $e^{-s}$ and bound the integrand.
\item A hydrogen molecule contains two hydrogen atoms, and the photoionization of one atom can be calculated.
\end{enumerate}

\section*{Solution}

\subsection*{1. Number density}

Let the wall be perpendicular to the $x$ axis, and let $f(v_x)\,dv_x$ be the fraction of molecules with velocity component between $v_x$ and $v_x+dv_x$. In a time $\Delta t$, those with $v_x>0$ that lie within a distance $v_x\Delta t$ of the wall reach it. Their number per unit wall area is $n f(v_x)\,dv_x\,v_x\Delta t$. Each has mass $m$ and, on rebounding, reverses its momentum $mv_x$, so it delivers $2mv_x$. Dividing by $\Delta t$ and summing over velocities gives
\begin{equation}
P=\int_0^\infty 2mv_x^2\,n f(v_x)\,dv_x
 =nm\int_{-\infty}^{\infty}v_x^2f(v_x)\,dv_x
 =nm\langle v_x^2\rangle .
\end{equation}
The second equality holds because $f$ is even: twice the integral over positive velocities equals the integral over all velocities.

In thermal equilibrium $f$ is proportional to $e^{-av_x^2/2}$ with $a=m/(k_BT)$, where $k_B$ is the Boltzmann constant. Integration by parts gives
\begin{equation}
\int_{-\infty}^{\infty}v^2e^{-av^2/2}\,dv
=\left[-\frac{v}{a}e^{-av^2/2}\right]_{-\infty}^{\infty}
+\frac1a\int_{-\infty}^{\infty}e^{-av^2/2}\,dv .
\end{equation}
The bracket vanishes at both ends. Dividing by the normalization integral leaves $\langle v_x^2\rangle=1/a=k_BT/m$. The mass cancels from the pressure, and
\begin{equation}
P=nk_BT,\qquad n=\frac{P}{k_BT}.
\end{equation}
With the given values,
\begin{align}
k_BT&=(1.380649\times10^{-23}\ \mathrm{J/K})(300\ \mathrm{K})
=4.142\times10^{-21}\ \mathrm{J},\\
n&=\frac{5\ \mathrm{Pa}}{4.142\times10^{-21}\ \mathrm{J}}
=1.207\times10^{21}\ \mathrm{m^{-3}} .
\end{align}
The units agree because $1\ \mathrm{Pa}=1\ \mathrm{J/m^3}$. This $n$ counts molecules, as does the given $\sigma$. A cross section per atom would need the density of atoms, which is $2n$.

\subsection*{2. Fall of the intensity}

Take a slab of area $S$ and thickness $dx$ across the beam. It contains $nS\,dx$ molecules, whose discs have total area $\sigma nS\,dx$. If overlaps are neglected, the covered fraction of the slab is
\begin{equation}
\frac{\sigma nS\,dx}{S}=n\sigma\,dx .
\end{equation}
Overlaps between pairs of discs change this fraction by an amount of order $(n\sigma\,dx)^2$, which vanishes faster than $dx$. The intensity $I(x)$ that reaches the slab is therefore reduced by
\begin{equation}
dI=-n\sigma I\,dx .
\end{equation}
The minus sign expresses loss. Dividing by $I$ and integrating from $0$ to $L$ at constant $n$ gives
\begin{equation}
\int_{I(0)}^{I(L)}\frac{dI}{I}=-n\sigma\int_0^L dx
\quad\Longrightarrow\quad
\ln\frac{I(L)}{I(0)}=-n\sigma L .
\end{equation}
Exponentiating,
\begin{equation}
I(L)=I(0)\,e^{-\tau},\qquad \tau=n\sigma L=\frac{P\sigma L}{k_BT}.
\label{eq:law}
\end{equation}
The number $\tau$ is the optical depth. It is the total disc area in the column divided by the area of the column, with overlaps counted repeatedly.

The same law follows without a differential equation. One disc placed at random in the area $S$ misses a given ray with probability $1-\sigma/S$. All $N=nSL$ independent discs miss it with probability $(1-\sigma/S)^N$. For $S\gg\sigma$,
\begin{equation}
N\ln\left(1-\frac{\sigma}{S}\right)
=-nSL\left(\frac{\sigma}{S}+\frac{\sigma^2}{2S^2}+\cdots\right)
\longrightarrow -n\sigma L ,
\end{equation}
so the probability tends to $e^{-\tau}$. This derivation shows where independence enters: the probabilities may be multiplied because no molecule affects the position of another.

A severe case for the law is $\tau=1$, where the discs have enough total area to cover the whole cross section once. Adding areas without regard to overlap would predict complete darkness. In a numerical test with small discs placed at random, a fraction 0.3661 of 40\,000 rays passed, while $e^{-1}=0.3679$. The expected statistical error is $\sqrt{0.368\times0.632/40\,000}=0.0024$, so the difference of 0.0018 is within it.

\subsection*{3. The absorbed percentage}

The number of molecules per unit area along the path is
\begin{equation}
nL=(1.207\times10^{21}\ \mathrm{m^{-3}})(2\ \mathrm{m})
=2.414\times10^{21}\ \mathrm{m^{-2}},
\end{equation}
and the optical depth is
\begin{equation}
\tau=(2.414\times10^{21}\ \mathrm{m^{-2}})
(5\times10^{-24}\ \mathrm{m^2})=0.01207 .
\end{equation}
The absorbed fraction is one minus the transmitted fraction:
\begin{equation}
A=1-\frac{I(L)}{I(0)}=1-e^{-\tau}=1-e^{-0.01207}=0.0120 .
\end{equation}
The gas absorbs about 1.2 percent of the light and transmits about 98.8 percent.

The distance over which the intensity would fall by a factor $e$ is $1/(n\sigma)=L/\tau=(2\ \mathrm{m})/0.01207\approx166$~m. The path is short compared with this distance, which is why the loss is small.

\subsection*{4. The error of simple addition}

Ignoring overlap means using $A\approx\tau$. To find the error, write
\begin{equation}
A=1-e^{-\tau}=\int_0^\tau e^{-s}\,ds .
\end{equation}
For $s>0$ we have $e^{-s}<1$. It follows that
\begin{equation}
e^{-s}=1-\int_0^s e^{-u}\,du>1-s .
\end{equation}
Integrating both bounds on $e^{-s}$ from $0$ to $\tau$ gives
\begin{equation}
\tau-\frac{\tau^2}{2}<A<\tau .
\end{equation}
Simple addition overstates the loss, by less than $\tau^2/2$. Here it gives 1.207 percent instead of 1.200 percent. The excess is 0.007 percentage points, or about 0.6 percent of the loss itself, and it does not affect a two-digit answer.

For large $\tau$ the situation is different. The true loss approaches one, because almost every ray meets a molecule, whereas the linear estimate grows without limit and exceeds one as soon as $\tau>1$.

\subsection*{5a. Is the cross section reasonable?}

A photon of wavelength 13.5~nm has energy 91.8~eV, enough to ionize hydrogen. The cross section of a free atom follows from Fermi's golden rule. Let light of angular frequency $\omega$ have the electric field $E_0\cos\omega t$ along $z$. The part of the coupling that absorbs a photon has amplitude $eE_0z/2$, so the ionization rate is
\begin{equation}
W=\frac{2\pi}{\hbar}\,\frac{e^2E_0^2}{4}\,|\langle f|z|i\rangle|^2 ,
\end{equation}
where $|i\rangle$ is the 1s state and $|f\rangle$ is a continuum state normalized per unit energy. The incident photon flux is the intensity $\varepsilon_0cE_0^2/2$ divided by $\hbar\omega$. The cross section is the rate divided by the flux:
\begin{equation}
\sigma_{\mathrm H}
=\frac{2\pi}{\hbar}\,\frac{e^2E_0^2}{4}\,
\frac{2\hbar\omega}{\varepsilon_0cE_0^2}\,|\langle f|z|i\rangle|^2
=\frac{\pi e^2\omega}{\varepsilon_0c}\,|\langle f|z|i\rangle|^2
=4\pi^2\alpha\hbar\omega\,|\langle f|z|i\rangle|^2 .
\end{equation}
The last step uses the fine-structure constant $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$.

The 1s state is spherical, so $z=r\cos\theta$ connects it to a p wave, with an angular factor $1/\sqrt3$. Hence $|\langle f|z|i\rangle|^2=R^2/3$, where $R$ is the integral over $r$ of the two radial functions (each multiplied by $r$) and a further factor $r$. Numerical integration with the Coulomb wave of the outgoing electron gives
\begin{equation}
\sigma_{\mathrm H}=2.52\times10^{-24}\ \mathrm{m^2},\qquad
2\sigma_{\mathrm H}=5.03\times10^{-24}\ \mathrm{m^2}.
\end{equation}
Two free atoms thus absorb about as much as the given value for a molecule. The estimate omits the chemical bond, which changes the electron density and the binding energy. The bond raises the electron density at the nuclei, and this tends to strengthen absorption at photon energies well above the ionization threshold. The cross section of a real molecule is therefore likely to be somewhat larger than that of two free atoms. The estimate supports the order of magnitude of $\sigma$ but not its second digit, and the loss of 1.2 percent holds for the given $\sigma$.

\subsection*{5b. Which effects matter?}

For a small change $\delta\tau$, the relative change of the loss is
\begin{equation}
\frac{\delta A}{A}=\frac{e^{-\tau}\,\delta\tau}{1-e^{-\tau}}
=\frac{\tau}{e^\tau-1}\,\frac{\delta\tau}{\tau}
\approx\left(1-\frac{\tau}{2}\right)\frac{\delta\tau}{\tau}.
\end{equation}
With $\tau=0.012$ the factor in brackets is close to one. A one percent error in pressure, path length, cross section or temperature therefore changes the loss by about one percent of its value.

\paragraph{Cross section.} If $\sigma$ were 30 percent larger, with the other inputs fixed, the loss would be 1.56 percent. The figure of 30 percent is chosen to show the sensitivity and is not a correction for the bond.

\paragraph{Gas temperature.} At 400~K and the same pressure, the density is lower by the factor $300/400$, and the loss is 0.90 percent. The condition of equal pressure matters: in a sealed volume, heating the whole gas would leave $n$, and hence the loss at fixed $\sigma$, unchanged.

\paragraph{Scattering.} The wavelength is much larger than the molecule, so its two electrons scatter nearly in phase. If they respond as free electrons, the scattered amplitude is twice that of one electron and the scattered power is four times as large. With the Thomson cross section $\sigma_T=6.65\times10^{-29}$~m$^2$, the estimate is
\begin{equation}
\frac{4\sigma_T}{\sigma}=5.3\times10^{-5}.
\end{equation}
Scattering is negligible here.

\paragraph{Depletion by a pulse.} Consider a pulse of energy $E_p=5$~mJ passing through an area $a=10^{-5}$~m$^2$, a rough case near a focus. The number of photons per unit area is $E_p/(\hbar\omega a)$. If each absorption ionizes one molecule, the ionized fraction is
\begin{equation}
\frac{\sigma E_p}{\hbar\omega a}=1.7\times10^{-4}.
\end{equation}
One pulse hardly changes the absorbing gas. The estimate does not cover further ionization by the fast photoelectrons, or the build-up of ions or heat over many pulses.

\paragraph{Non-ideal gas.} For hard spheres of diameter $d$, the centre of one molecule is excluded from a volume $4\pi d^3/3$ around another. Sharing this volume between the two members of the pair gives the leading correction $P=nk_BT(1+nB)$ with $B=2\pi d^3/3$. For a rough diameter of 0.3~nm, $nB=6.8\times10^{-8}$, which is negligible.

Of the effects sized here, the cross section and the gas temperature can change the second digit. Scattering, ionization by a single pulse and non-ideal behaviour cannot.

\subsection*{Comparison with a real scanner}

A hydrogen pressure of a few pascals and a path of metres are rough but representative values for the optics of an EUV scanner. One assumption that a real machine does not satisfy is uniformity: gas flows, pressure differs between compartments, and the light warms the gas. If the density varies along the beam, the integration in part 2 gives
\begin{equation}
\tau=\sigma\int_0^L n(x)\,dx=\frac{\sigma}{k_B}\int_0^L\frac{P(x)}{T(x)}\,dx ,
\end{equation}
provided $\sigma$ stays constant. The 400~K case illustrates the effect: if the whole path were that warm at 5~Pa, the answer would move from 1.20 to 0.90 percent. At a given temperature, each compartment contributes in proportion to its pressure and length, so 1.2 percent should not be read as the gas loss of a complete machine.

\section*{Variation 1: the pressure for a chosen loss}

Keep $T$, $\sigma$ and $L$ fixed. At what hydrogen pressure does the gas absorb 5 percent?

\medskip
\noindent\textbf{Solution.} From $A=1-e^{-\tau}$ we have $e^{-\tau}=1-A$, so $\tau=-\ln(1-A)$. Substituting $\tau=P\sigma L/(k_BT)$ and solving for the pressure gives
\begin{equation}
P=-\frac{k_BT}{\sigma L}\ln(1-A).
\end{equation}
The logarithm is negative for $0<A<1$, so the pressure is positive. Numerically,
\begin{equation}
P=\frac{4.142\times10^{-21}\ \mathrm{J}}
{(5\times10^{-24}\ \mathrm{m^2})(2\ \mathrm{m})}\times0.0513
=21.2\ \mathrm{Pa}.
\end{equation}
The linear estimate $\tau\approx A$ would give 20.7~Pa. It is too low because it overstates the absorption at a given pressure. As $A$ approaches one, the required pressure grows without limit: in this model no finite pressure absorbs all the light.

\section*{Variation 2: a trace of heavier vapour}

The hydrogen now contains an impurity, such as water or hydrocarbon vapour, at a partial pressure $P_i=10^{-3}$~Pa. For illustration, take a cross section $\sigma_i=5\times10^{-22}$~m$^2$ per impurity molecule; the actual value depends on the species. By how much does it raise the absorption?

\medskip
\noindent\textbf{Solution.} In a thin slab the covered areas of the two gases add, so $dI=-(n\sigma+n_i\sigma_i)I\,dx$, and the optical depths add as well. At the same temperature and path length their ratio is
\begin{equation}
\frac{\tau_i}{\tau}=\frac{P_i\sigma_i}{P\sigma}
=\frac{(10^{-3}\ \mathrm{Pa})(5\times10^{-22}\ \mathrm{m^2})}
{(5\ \mathrm{Pa})(5\times10^{-24}\ \mathrm{m^2})}=0.020 .
\end{equation}
Hence $\tau_i=2.4\times10^{-4}$. The added loss is
\begin{equation}
\left(1-e^{-\tau-\tau_i}\right)-\left(1-e^{-\tau}\right)
=e^{-\tau}\left(1-e^{-\tau_i}\right)\approx2.4\times10^{-4},
\end{equation}
and the total rises from 1.20 to about 1.22 percent. The impurity has 0.02 percent of the hydrogen pressure but adds 2 percent to the optical depth, because each of its molecules is taken to absorb a hundred times as strongly.

This calculation covers absorption in the gas. The same vapour can also stick to a mirror and react there under EUV light, leaving a carbon or oxide layer. That loss depends on surface chemistry and exposure time, so a small value of $\tau_i$ does not show that the impurity is harmless to the optics.

The computed values are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Pressure: 5.0 Pa
Temperature: 300 K
Cross section per H2 molecule: 5.00e-24 m^2
Path length: 2.0 m
Wavelength: 13.5 nm
Photon energy: 91.8 eV
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kB T: 4.1419e-21 J
Number density: 1.2072e+21 m^-3
Column density n L: 2.4143e+21 m^-2
Optical depth: 0.012072 (no unit)
Loss, exponential law: 1.1999 percent
Loss, product of thin slabs: 1.1999 percent
Transmission: 98.8001 percent
Loss, small-depth estimate: 1.2072 percent
Excess of that estimate: 0.0073 percentage points
Bound tau^2/2 on the excess: 0.0073 percentage points
Wall pressure from momentum flux: 5.000000 Pa
Random discs, depth: 1.0 (no unit)
Random discs, number of rays: 40000
Random discs, transmission: 0.3661 (no unit)
Exponential law at that depth: 0.3679 (no unit)
Chosen loss for inverse question: 5.0 percent
Pressure for chosen loss: 21.25 Pa
Free H atom cross section, matrix element: 2.516e-24 m^2
Free H atom cross section, closed form: 2.516e-24 m^2
Two free H atoms: 5.031e-24 m^2
Loss if sigma is 30 percent larger: 1.557 percent
Warmer gas temperature: 400 K
Loss in warmer gas, same pressure: 0.901 percent
Impurity pressure: 1.0e-03 Pa
Impurity cross section, rough: 5.0e-22 m^2
Impurity optical depth: 2.414e-04 (no unit)
Impurity depth / hydrogen depth: 2.00 percent
Impurity pressure / H2 pressure: 0.020 percent
Thomson cross section: 6.652e-29 m^2
Scattering / absorption: 5.32e-05 (no unit)
Pulse energy, rough: 5.0 mJ
Beam area near focus, rough: 1.0e-05 m^2
Fraction ionized by one pulse: 1.70e-04 (no unit)
Hard-sphere diameter, rough: 0.3 nm
Non-ideal gas correction n B: 6.83e-08 (no unit)
\end{verbatim}
